## Eight classes of determinants and the response of singlet O₂

### Classification by density matrices

Take a real orthonormal spatial basis and a real, spin-free Hamiltonian. It commutes with all spin rotations and with time reversal $\Theta=-i\sigma_yC$, where $C$ is complex conjugation and $\sigma_x,\sigma_y,\sigma_z$ are the Pauli spin matrices. A determinant whose occupied spin orbitals have orthonormal coefficient vectors $c_i$ is fixed, up to a phase, by the projector

$$\gamma=\sum_i c_ic_i^\dagger=\tfrac12\Big(P\otimes 1+\sum_{k=x,y,z}M_k\otimes\sigma_k\Big).\tag{1}$$

The charge matrix $P$ and the three spin matrices $\mathbf M=(M_x,M_y,M_z)$ are Hermitian. A spin rotation leaves $P$ unchanged and turns $\mathbf M$ by a rotation matrix $R$. Time reversal conjugates the spatial factors and reverses each $\sigma_k$, so it sends $(P,\mathbf M)$ to $(P^*,-\mathbf M^*)$. The *class* of a determinant is defined by the subgroup of these operations that leaves $\gamma$ unchanged, with subgroups that differ by the orientation of the spin axes counted once.

A pure rotation belongs to the subgroup when it fixes all the real three-vectors $\mathrm{Re}\,\mathbf M_{\mu\nu}$ and $\mathrm{Im}\,\mathbf M_{\mu\nu}$. If these vanish, every rotation qualifies, and the determinant is of restricted Hartree–Fock type (RHF). If they span a line, chosen as $z$, the rotations about that line qualify, and it is unrestricted (UHF). If they span a plane or all space, the identity alone remains, and it is generalized (GHF).

An antiunitary operation $\Theta R$ belongs to the subgroup when

$$P=P^*,\qquad R\,\mathrm{Re}\,\mathbf M=-\mathrm{Re}\,\mathbf M,\qquad R\,\mathrm{Im}\,\mathbf M=\mathrm{Im}\,\mathbf M.\tag{2}$$

For RHF, Eq. (2) holds or fails according to whether $P$ is real, which gives two classes. For UHF it can hold with $R$ preserving the $z$ axis and $M_z$ imaginary, or with $R$ reversing that axis and $M_z$ real, or it can fail for every $R$. This gives three classes.

For GHF, the square of a symmetry $\Theta R$ acts on $\mathbf M$ as the pure rotation $R^2$, which must be the identity. Either $R=1$, or $R$ is a half turn about an axis chosen as $y$, or no $R$ satisfies Eq. (2), which gives three more classes. Time reversal combined with the half turn about $y$ acts on $\gamma$ as $C$. The result is the eight classes of Fukutome, listed with the determinant names of Stuber and Paldus.

| Class | Determinant | Rotations kept | Antiunitary symmetry | Density matrices |
|---|---|---|---|---|
| TICS, time-reversal-invariant closed shell | real RHF | all | $\Theta$ and $C$ | $P$ real, $\mathbf M=0$ |
| CCW, charge current wave | complex RHF | all | none | $\mathrm{Im}\,P\ne0$, $\mathbf M=0$ |
| ASCW, axial spin current wave | paired UHF | about $z$ | $\Theta$ | $P$ real, $M_z$ imaginary |
| ASDW, axial spin density wave | real UHF | about $z$ | $C$ | $P$, $M_z$ real |
| ASW, axial spin wave | complex UHF | about $z$ | none | any other collinear case |
| TSCW, torsional spin current wave | paired GHF | identity | $\Theta$ | $P$ real, $\mathbf M$ imaginary |
| TSDW, torsional spin density wave | real GHF | identity | $C$ | $P$, $M_x$, $M_z$ real, $M_y$ imaginary |
| TSW, torsional spin wave | complex GHF | identity | none | any other noncollinear case |

The classes carry a selection rule for response. A spin-free one-electron perturbation $w$ shifts the energy of a stationary determinant by $\mathrm{tr}(wP)$ in first order. Since $\mathrm{Re}\,P$ is symmetric and $\mathrm{Im}\,P$ antisymmetric, a real Hermitian $w$ couples to $\mathrm{Re}\,P$ and an imaginary one to $\mathrm{Im}\,P$. An imaginary $w$ therefore gives no first-order shift in any class with an antiunitary symmetry.

### A two-orbital model of O₂

The model consists of a frozen closed-shell core and two electrons in the orthonormal orbitals $\pi_x=f\cos\phi$ and $\pi_y=f\sin\phi$. Here $\phi$ is the azimuth about the bond, and the real function $f$ depends on the other two cylindrical coordinates. Let $\tau_0$ be the unit matrix and $\tau_1,\tau_2,\tau_3$ the Pauli matrices in this orbital space. The angular momentum about the bond in units of $\hbar$, $L=-i\,\partial/\partial\phi$, has the matrix $\tau_2$.

The orbital products are

$$\pi_\mu\pi_\nu=\tfrac12f^2\,(\tau_0+\tau_1\sin2\phi+\tau_3\cos2\phi)_{\mu\nu}.$$

The Coulomb kernel is an even function of $\phi-\phi'$. It does not couple the three angular functions, and it gives the sine and cosine terms equal self-energies. Hence

$$(\mu\nu|\kappa\lambda)=\sum_{a=0,1,3}V_a\,(\tau_a)_{\mu\nu}(\tau_a)_{\kappa\lambda},\qquad V_0=A,\quad V_1=V_3=K,$$

where $A$ and the exchange integral $K=(xy|xy)$ are positive. The one-electron matrix, including the core potential and measured from the mean orbital level, is taken as

$$h=-\tfrac12\Delta\,\tau_3+b\,\tau_2,\qquad b=\mu_BB.$$

The splitting $\Delta\ge0$ represents an anisotropic environment that puts $\pi_x$ below $\pi_y$. The field $B$ lies along the bond, and the model Hamiltonian is linear in it. The spin Zeeman energy is proportional to the mean spin, which vanishes for every determinant placed in the field below.

The energy of a determinant is the sum of its one-electron, Coulomb and exchange parts,

$$E=\mathrm{tr}(hP)+\tfrac12\sum_{a=0,1,3}V_a\big[(\mathrm{tr}\,\tau_aP)^2-\mathrm{tr}(\tau_a\gamma\,\tau_a\gamma)\big],$$

with $\tau_a\otimes1$ understood in the last trace. Expand $P=\tau_0+\mathbf p\cdot\boldsymbol\tau$ and $\mathbf M=\sum_{a=0}^3\mathbf m_a\tau_a$, with real coefficients. Then $\langle L\rangle=2p_2$, the mean spin is $\hbar\,\mathbf m_0$, and $\mathrm{tr}\,\gamma^2=2$ requires

$$|\mathbf p|^2+\sum_{a=0}^3|\mathbf m_a|^2=1.\tag{3}$$

The $a=0$ term of the energy equals $A$. Each exchange trace is half the sum of $\mathrm{tr}(\tau_aQ\tau_aQ)$ over $Q=P,M_x,M_y,M_z$. For $Q=\sum_aq_a\tau_a$, the traces with $a=1$ and $a=3$ add to $4(q_0^2-q_2^2)$. Therefore

$$E=A+K\big[2(p_1^2+p_3^2)+p_2^2-1-|\mathbf m_0|^2+|\mathbf m_2|^2\big]-\Delta p_3+2bp_2.\tag{4}$$

A restricted determinant has $|\mathbf p|=1$ and doubly occupies the orbital with projector $\tfrac12(\tau_0+\mathbf p\cdot\boldsymbol\tau)$. Its energy is

$$E=A+K(1-p_2^2)-\Delta p_3+2bp_2.\tag{5}$$

At $\Delta=b=0$ the minima are $p_2=\pm1$, the singlets with $(\pi_x\pm i\pi_y)/\sqrt2$ doubly occupied. They have $E=A$, $\langle L\rangle=\pm2$ and $P=\tau_0\pm\tau_2$, so they belong to the class CCW, and $\Theta$ exchanges them. The TICS determinants, with $p_2=0$, lie higher by $K$.

### The question

Assume $K$ = 0.5 eV, so that all numbers below are those of the model. Starting from the CCW singlet, predict how the energy, the angular momentum and the class respond to the following changes.

- **(a)** The splitting is raised from zero to $\Delta$ = 0.6 eV.
- **(b)** At that splitting, $K$ is increased by 20 % with $A$ fixed.
- **(c)** With the original $K$, a field of 10 T is applied at the splitting of (a), at the splitting where the class changes, and at $\Delta$ = 1.4 eV.
- **(d)** With the parameters of (a), the constraint $\mathbf M=0$ is lifted.

### Prediction by reasoning

**(a)** The splitting is real and spin-free, so it preserves time reversal and the two CCW partners stay degenerate. It couples to $p_3$, which is initially zero, so there is no first-order shift. Against a stiffness $K$ it induces a $p_3$ of order $\Delta/K$ and lowers the energy by an amount of order $\Delta^2/K$. Because $|\mathbf p|=1$, the magnitude of $\langle L\rangle$ must fall, and the class should change to TICS at a splitting of order $K$.

**(b)** The coefficient of $K$ in Eq. (5) is positive once $|p_2|<1$, so the energy rises. At $b=0$ the optimal $\mathbf p$ depends on the ratio $\Delta/K$, so a larger $K$ restores part of the angular momentum lost in (a). A TICS determinant takes the whole increase of $K$, while the CCW takes the fraction $1-p_2^2$ in first order. The gap between the classes widens.

**(c)** The field term is imaginary. The CCW partners have opposite $\mathrm{Im}\,P$ and shift in opposite directions by $\mu_BB\,|\langle L\rangle|$, the one with negative $\langle L\rangle$ moving down. A TICS minimum has no first-order shift. Its energy falls in second order, and it acquires a negative $\langle L\rangle$ that grows as the class boundary is approached, because the restoring force on $p_2$ vanishes there.

**(d)** Enlarging the variational set cannot raise the minimum. The real spin density $\mathbf m_1$ does not appear in Eq. (4), but by Eq. (3) it can grow at the expense of $p_2^2$, which costs $K$ per unit. Trading charge current for spin density should thus lower the energy, without a barrier, by an amount of order $K$.

### Calculation

**(a) Level splitting.** Put $r=\frac{\Delta}{2K}$. At $b=0$, completing the square in Eq. (5) gives

$$E=A-\frac{\Delta^2}{4K}+Kp_1^2+K(p_3-r)^2,\qquad p_1^2+p_3^2\le1.$$

For $r<1$ the minima have $p_1=0$ and $p_3=r$, so

$$E_{\rm CCW}=A-\frac{\Delta^2}{4K},\qquad\langle L\rangle=\pm2\sqrt{1-r^2}.\tag{6}$$

The lowest TICS determinant has $p_3=1$ and energy $A+K-\Delta$. It lies above the CCW by

$$G=K(1-r)^2.\tag{7}$$

The two CCW minima merge with it at $r=1$, where $\Delta$ = 1 eV, and beyond that splitting it is the restricted minimum. At $\Delta$ = 0.6 eV the class is still CCW. The energy has fallen by 0.180 eV, $|\langle L\rangle|$ has dropped from 2 to 1.60, and the gap has shrunk from $K$ to 0.0800 eV.

The surviving angular momentum is a broken symmetry of the determinant, as the three singlet configurations show. The configurations $\pi_x^2$ and $\pi_y^2$ have energies $A+K\mp\Delta$ and are coupled by $K$, while the open-shell singlet is uncoupled and has energy $A$. The eigenvalues are $A$ and $A+K\pm\sqrt{K^2+\Delta^2}$. For $\Delta>0$ they are distinct, so the eigenvectors can be chosen real and have $\langle L\rangle=0$. The lowest eigenvalue falls by 0.281 eV, and its leading shift, $-\frac{\Delta^2}{2K}$, is twice that in Eq. (6).

**(b) Exchange integral.** Differentiating Eqs. (6) and (7) at fixed $\Delta$ and $A$ gives

$$\frac{\partial E_{\rm CCW}}{\partial K}=r^2,\qquad\frac{\partial\ln|\langle L\rangle|}{\partial\ln K}=\frac{r^2}{1-r^2},\qquad\frac{\partial\ln G}{\partial\ln K}=\frac{1+r}{1-r}.$$

All three are positive for $0<r<1$, as predicted. At $r$ = 0.60 the two logarithmic derivatives are 0.562 and 4, so the gap is the more sensitive quantity. For the finite step to $K$ = 0.600 eV, Eqs. (6) and (7) give an energy rise of 30 meV. The magnitude of $\langle L\rangle$ grows by 8.25 % to 1.73, and the gap grows by 87.5 % to 0.150 eV.

**(c) Axial field.** The field gives $b$ = 0.579 meV. For $r<1$, the first-order shifts $2bp_2$ separate the CCW partners by

$$W=4b\sqrt{1-r^2},$$

which is 1.85 meV at the splitting of (a).

For $r\ge1$, note that at fixed $p_2$ Eq. (5) is lowest for $p_1=0$ and $p_3=\sqrt{1-p_2^2}$. Expansion about the TICS determinant then gives

$$E=A+K-\Delta+2bp_2+K(r-1)\,p_2^2+\tfrac18\Delta\,p_2^4+\dots\tag{8}$$

For $r>1$, minimization to leading order in $b$ yields

$$\langle L\rangle=-\frac{2b}{K(r-1)},\qquad\delta E=-\frac{b^2}{K(r-1)}.$$

At $\Delta$ = 1.4 eV, $\langle L\rangle$ is −0.00579 and the energy shift $\delta E$ is −0.00168 meV. The field makes $P$ complex and so turns the TICS into a CCW, here because the Hamiltonian itself has lost time-reversal symmetry.

At $r=1$ the quadratic term of Eq. (8) vanishes. The stationarity condition becomes $Kp_2^3+2b=0$, so that to leading order

$$\langle L\rangle=-2\left(\frac{2b}{K}\right)^{1/3}.$$

Its value is −0.26, larger in magnitude by a factor of 46 than at $\Delta$ = 1.4 eV in the same field.

**(d) Spin polarization.** Give the spin-up and spin-down electrons the orbital projectors $\tfrac12(\tau_0+\mathbf n_\pm\cdot\boldsymbol\tau)$, with unit vectors $\mathbf n_\pm=(\pm s,q,p_3)$. Then $P=\tau_0+q\tau_2+p_3\tau_3$ and $M_z=s\tau_1$. At $b=0$, Eq. (4) becomes

$$E=A+K(p_3^2-s^2)-\Delta p_3.$$

Holding $p_3=r$ gives $E=E_{\rm CCW}-Ks^2$, so the restricted minimum is a saddle point among unrestricted determinants. While both $s$ and $q$ are nonzero, $P$ is complex and the spin matrices are collinear, so the descent runs through the class ASW. At $q=0$ both matrices are real and the class is ASDW.

There $s^2=1-p_3^2$, and for $r<2$ minimization over $p_3$ gives

$$p_3=\frac{\Delta}{4K},\qquad E_{\rm ASDW}=A-K-\frac{\Delta^2}{8K}.$$

This is the lowest determinant with zero mean spin, because for $\mathbf m_0=0$ and $b=0$ the terms of Eq. (4) in $p_1$, $p_2$ and $\mathbf m_2$ are non-negative and all vanish here. With the parameters of (a) it lies 0.410 eV below the CCW, and its angular momentum is zero.

The squared overlap of the two orbitals is $\tfrac12(1+\mathbf n_+\cdot\mathbf n_-)=1-s^2$. For two electrons of opposite spin, $\langle S^2\rangle/\hbar^2$ is one minus this squared overlap, so it equals $s^2$ and reaches 0.910 at the ASDW minimum. The determinant thus ceases to be a singlet at the first step of the descent from the CCW.